# Order Loss in Strang Splitting of Dopant Exchange and Diffusion: verification in Python

```python
"""
Result under test: Strang splitting of dopant exchange and diffusion is second
order when the exchange time 1/k is resolved, but generally first order when
1/k << tau << 1/lambda, even if the initial data are in reaction equilibrium.

Model: s = immobile density, m = mobile density, c = s + m,
  s_t = -k f s + k (1-f) m,   m_t = D m_xx + k f s - k (1-f) m.
k = relaxation rate, f = equilibrium mobile fraction, phi = initial mobile
fraction, D = mobile diffusivity, tau = time step, lambda = D q^2 for wave
number q. Theta = total time that one atom spends in the mobile state.
DRD = half diffusion, reaction, half diffusion; RDR = the reverse nesting.
Lengths are in nm, times in s and densities in cm^-3.
Example: Zn marker in carbon-doped GaAs, with round, roughly typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import erfc

D = 1.0e4
f = 0.02
phi_start = 0.10
k = 1000.0
T = 30.0
sigma0 = 50.0
peak = 1.0e17
threshold = 1.0e15
box = 4000.0

exchange = k * np.array([[-f, 1 - f], [f, -(1 - f)]])


def exact_modes(lam, phi):
    """Total amplitude of each Fourier mode under the unsplit equations."""
    start = np.array([1 - phi, phi])
    return np.array([
        (expm(T * (exchange + np.diag([0.0, -v]))) @ start).sum()
        for v in np.atleast_1d(lam)])


def split_modes(lam, phi, tau, scheme):
    """Total amplitude of each mode after repeated Strang steps."""
    lam = np.atleast_1d(lam)
    steps = int(round(T / tau))
    assert abs(steps * tau - T) < 1e-9

    def diffusion(t):
        out = np.zeros((lam.size, 2, 2))
        out[:, 0, 0] = 1.0
        out[:, 1, 1] = np.exp(-lam * t)
        return out

    if scheme == "DRD":
        half = diffusion(tau / 2)
        step = half @ expm(exchange * tau) @ half
    else:
        half = expm(exchange * tau / 2)
        step = half @ diffusion(tau) @ half
    power = np.linalg.matrix_power(step, steps)
    return (power @ np.array([1 - phi, phi])).sum(axis=1)


def defect(z):
    return 1 / np.tanh(z / 2) - 2 / z


def mean_theta(phi, tau, scheme):
    z = k * tau
    weight = {"exact": 1 / k,
              "DRD": tau / (2 * np.tanh(z / 2)),
              "RDR": tau / (2 * np.sinh(z / 2))}[scheme]
    return f * T + (phi - f) * (1 - np.exp(-k * T)) * weight


def var_theta(tau, scheme):
    """Variance for a start in reaction equilibrium."""
    z = k * tau
    end = 1 - np.exp(-k * T)
    coth = 1 / np.tanh(z / 2)
    value = {"exact": 2 * T / k - 2 * end / k**2,
             "DRD": T * tau * coth - tau**2 * coth**2 * end / 2,
             "RDR": T * tau * coth
             - tau**2 * end / (2 * np.sinh(z / 2)**2)}[scheme]
    return f * (1 - f) * value


print("Zn in GaAs: D = %.0f nm^2/s, k = %.0f 1/s, anneal = %.0f s" % (D, k, T))
print("equilibrium / initial mobile fraction = %.3f / %.3f" % (f, phi_start))
print("initial width = %.0f nm, peak = %.1e cm^-3" % (sigma0, peak))
print("effective diffusivity f D = %.1f nm^2/s = %.1e cm^2/s"
      % (f * D, f * D * 1e-14))
print("migration length sqrt(D/k) = %.2f nm" % np.sqrt(D / k))

# Error of one mode, starting from reaction equilibrium.
mode_length = 200.0
lam = D / mode_length**2
reference = exact_modes(lam, f)[0]
print("test mode: 1/q = %.0f nm, lambda = %.3f 1/s, exact factor = %.6f"
      % (mode_length, lam, reference))
errors = {}
for tau in (0.1, 0.05, 0.02, 0.01, 0.002, 0.0004, 0.0002):
    errors[tau] = split_modes(lam, f, tau, "DRD")[0] / reference - 1
    predicted = f * (1 - f) * lam**2 * T * tau * defect(k * tau) / 2
    assert abs(errors[tau] / predicted - 1) < 0.03
    print("tau = %.4f s, k tau = %5.1f: relative error %.3e, formula %.3e"
          % (tau, k * tau, errors[tau], predicted))
order_stiff = np.log2(errors[0.1] / errors[0.05])
order_resolved = np.log2(errors[0.0004] / errors[0.0002])
assert abs(order_stiff - 1) < 0.05
assert abs(order_resolved - 2) < 0.02
print("observed order: unresolved %.3f, resolved %.3f"
      % (order_stiff, order_resolved))


def local_order(z):
    slope = 2 / z**2 - 1 / (2 * np.sinh(z / 2)**2)
    return 1 + z * slope / defect(z)


z_cross = brentq(lambda z: local_order(z) - 1.5, 1, 20)
print("local order is 1.5 at k tau = %.3f, tau = %.5f s"
      % (z_cross, z_cross / k))

# The initial layer makes the two orderings differ.
tau = 0.1
drd = split_modes(lam, phi_start, tau, "DRD")[0]
rdr = split_modes(lam, phi_start, tau, "RDR")[0]
layer_seen = drd / rdr - 1
layer_formula = -lam * (phi_start - f) * tau / 2 * np.tanh(k * tau / 4)
assert abs(layer_seen / layer_formula - 1) < 0.03
print("initial-layer effect DRD/RDR - 1 at tau = 0.1 s: %.3e, formula %.3e"
      % (layer_seen, layer_formula))
reference_layer = exact_modes(lam, phi_start)[0]
rdr_fine = split_modes(lam, phi_start, tau / 2, "RDR")[0]
order_rdr = np.log2((rdr / reference_layer - 1)
                    / (rdr_fine / reference_layer - 1))
assert abs(order_rdr - 1) < 0.05
print("RDR order with nonequilibrium start, unresolved = %.3f" % order_rdr)

# Real-space profiles and their moments.
q = 2 * np.pi * np.arange(151) / box
lam_all = D * q**2
gauss = np.exp(-(q * sigma0)**2 / 2)
dose_over_box = peak * np.sqrt(2 * np.pi) * sigma0 / box
series_weight = np.where(q == 0, 1.0, 2.0)
x = (np.arange(1024) - 512) * box / 1024
cosines = np.cos(np.outer(x, q))


def amplitudes(phi, tau, scheme):
    if scheme == "exact":
        return exact_modes(lam_all, phi)
    return split_modes(lam_all, phi, tau, scheme)


def moments(amp):
    profile = cosines @ (series_weight * gauss * amp)
    total = profile.sum()
    second = (x**2 * profile).sum() / total
    fourth = (x**4 * profile).sum() / total
    return second, fourth - 3 * second**2


def marker_depth(amp):
    coefficient = dose_over_box * series_weight * gauss * amp
    return brentq(lambda y: coefficient @ np.cos(q * y) - threshold, 50, 1500)


print("moments at tau = 0.1 s:")
for scheme in ("exact", "DRD", "RDR"):
    amp_start = amplitudes(phi_start, tau, scheme)
    second = moments(amp_start)[0]
    theta_from_profile = (second - sigma0**2) / (2 * D)
    theta_formula = mean_theta(phi_start, tau, scheme)
    assert abs(theta_from_profile / theta_formula - 1) < 1e-6
    second_eq, fourth_eq = moments(amplitudes(f, tau, scheme))
    variance_from_profile = fourth_eq / (12 * D**2)
    assert abs(variance_from_profile / var_theta(tau, scheme) - 1) < 1e-3
    assert abs(second_eq / (sigma0**2 + 2 * D * f * T) - 1) < 1e-6
    print("  %-5s mean Theta %.5f s, width %.3f nm; equil. var Theta %.6f s^2"
          % (scheme, theta_from_profile, np.sqrt(second),
             variance_from_profile))

depth_exact = marker_depth(amplitudes(phi_start, tau, "exact"))
width_reduced = np.sqrt(sigma0**2 + 2 * D * f * T)
depth_reduced = width_reduced * np.sqrt(
    2 * np.log(peak * sigma0 / width_reduced / threshold))
print("distance from centre to %.0e cm^-3: unsplit %.2f nm, reduced %.2f nm"
      % (threshold, depth_exact, depth_reduced))
depths = {}
for step in (0.5, 0.1, 0.02, 0.002):
    depths[step] = [marker_depth(amplitudes(phi_start, step, scheme))
                    for scheme in ("DRD", "RDR")]
    print("  tau = %.3f s: DRD %.2f nm, RDR %.2f nm"
          % (step, depths[step][0], depths[step][1]))
assert min(depths[0.1]) > depth_exact
assert abs(depth_reduced - depth_exact) < abs(depths[0.1][1] - depth_exact)

# Infinite damping of mobile atoms isolates atoms that never diffuse in RDR.
unmoved = split_modes(1e9, phi_start, 0.5, "RDR")[0]
assert abs(unmoved / (1 - f)**60 - 1) < 1e-9
print("spurious unmoved fraction, RDR, tau = 0.5 s: %.4f" % unmoved)

# Nonlinear check: equilibrium mobile density 0.3 c (1 + c/2), unit-free.
n = 32
grid = 2 * np.pi * np.arange(n) / n
wave = np.fft.fftfreq(n) * n
laplacian = np.fft.ifft(-(wave**2)[:, None]
                        * np.fft.fft(np.eye(n), axis=0), axis=0).real
diff_nl = 0.5
total_start = 1 + 0.5 * np.cos(grid)


def equilibrium(total):
    return 0.3 * total * (1 + 0.5 * total)


def nonlinear_order(rate, coarse_steps):
    def rhs(t, y):
        total, mobile = y[:n], y[n:]
        spread = diff_nl * (laplacian @ mobile)
        return np.concatenate(
            [spread, spread - rate * (mobile - equilibrium(total))])

    start = np.concatenate([total_start, equilibrium(total_start)])
    solution = solve_ivp(rhs, (0, 1), start, method="Radau",
                         rtol=1e-9, atol=1e-11)
    assert solution.success
    target = solution.y[:n, -1]
    found = []
    for steps in (coarse_steps, 2 * coarse_steps):
        dt = 1 / steps
        heat = expm(diff_nl * laplacian * dt)
        decay = np.exp(-rate * dt / 2)
        total, mobile = total_start.copy(), equilibrium(total_start)
        for _ in range(steps):
            rest = equilibrium(total)
            mobile = rest + (mobile - rest) * decay
            change = heat @ mobile - mobile
            total, mobile = total + change, mobile + change
            rest = equilibrium(total)
            mobile = rest + (mobile - rest) * decay
        found.append(np.max(np.abs(total - target)))
    return np.log2(found[0] / found[1])


nonlinear_resolved = nonlinear_order(2.0, 10)
nonlinear_stiff = nonlinear_order(1.0e5, 40)
assert abs(nonlinear_resolved - 2) < 0.15
assert abs(nonlinear_stiff - 1) < 0.15
print("nonlinear model, observed order: resolved %.3f, unresolved %.3f"
      % (nonlinear_resolved, nonlinear_stiff))

# Size of neglected effects; material inputs are rough or assumed.
temperature = 973.0
holes = 1.0e19
gap = 1.1
mass_e, mass_h = 0.067, 0.5
permittivity = 12.9
ga_interstitials = 1.0e17
ga_diffusivity = D
activation = 2.0
temperature_error = 5.0
surface_distance = 1000.0
kT = const.k * temperature / const.e


def band_density(mass):
    return 2e-6 * (2 * np.pi * mass * const.m_e * const.k * temperature
                   / const.h**2)**1.5


intrinsic = np.sqrt(band_density(mass_e) * band_density(mass_h)) \
    * np.exp(-gap / (2 * kT))
debye = 1e9 * np.sqrt(permittivity * const.epsilon_0 * kT
                      / (const.e * holes * 1e6))
print("neglected effects at %.0f K, hole density %.1e cm^-3:"
      % (temperature, holes))
print("  inputs: gap %.2f eV, masses %.3f and %.2f m_e, permittivity %.1f"
      % (gap, mass_e, mass_h, permittivity))
print("  change of f (as p^2) from Zn acceptors: %.2f percent"
      % (100 * ((1 + peak / holes)**2 - 1)))
print("  internal-field drift / diffusion: about %.2f percent"
      % (100 * peak / holes))
print("  intrinsic density %.1e cm^-3, Debye length %.2f nm"
      % (intrinsic, debye))
print("  first hole-degeneracy correction: %.2f percent"
      % (100 * holes / band_density(mass_h) / np.sqrt(8)))
print("  assumed Ga interstitials %.1e cm^-3, diffusivity %.0f nm^2/s"
      % (ga_interstitials, ga_diffusivity))
print("  Ga interstitial change: initial burst %.1f percent"
      % (100 * (phi_start - f) * peak / ga_interstitials))
print("  Zn / Ga-interstitial transport capacity: %.1f percent"
      % (100 * D * f * peak / (ga_diffusivity * ga_interstitials)))
print("  surface at %.0f nm: dose fraction beyond it %.1e"
      % (surface_distance,
         erfc(surface_distance / (np.sqrt(2) * width_reduced)) / 2))
print("  %.0f K error, assumed activation %.1f eV: f D changes %.1f percent"
      % (temperature_error, activation,
         100 * (np.exp(activation / kT * temperature_error
                       / (temperature + temperature_error)) - 1)))
print("finished without a failed check")
```

Running it gives:

```
Zn in GaAs: D = 10000 nm^2/s, k = 1000 1/s, anneal = 30 s
equilibrium / initial mobile fraction = 0.020 / 0.100
initial width = 50 nm, peak = 1.0e+17 cm^-3
effective diffusivity f D = 200.0 nm^2/s = 2.0e-12 cm^2/s
migration length sqrt(D/k) = 3.16 nm
test mode: 1/q = 200 nm, lambda = 0.250 1/s, exact factor = 0.860740
tau = 0.1000 s, k tau = 100.0: relative error 1.785e-03, formula 1.801e-03
tau = 0.0500 s, k tau =  50.0: relative error 8.780e-04, formula 8.820e-04
tau = 0.0200 s, k tau =  20.0: relative error 3.301e-04, formula 3.308e-04
tau = 0.0100 s, k tau =  10.0: relative error 1.469e-04, formula 1.470e-04
tau = 0.0020 s, k tau =   2.0: relative error 1.150e-05, formula 1.150e-05
tau = 0.0004 s, k tau =   0.4: relative error 4.885e-07, formula 4.887e-07
tau = 0.0002 s, k tau =   0.2: relative error 1.224e-07, formula 1.224e-07
observed order: unresolved 1.023, resolved 1.997
local order is 1.5 at k tau = 5.431, tau = 0.00543 s
initial-layer effect DRD/RDR - 1 at tau = 0.1 s: -9.970e-04, formula -1.000e-03
RDR order with nonequilibrium start, unresolved = 1.008
moments at tau = 0.1 s:
  exact mean Theta 0.60008 s, width 120.423 nm; equil. var Theta 0.001176 s^2
  DRD   mean Theta 0.60400 s, width 120.748 nm; equil. var Theta 0.058702 s^2
  RDR   mean Theta 0.60000 s, width 120.416 nm; equil. var Theta 0.058800 s^2
distance from centre to 1e+15 cm^-3: unsplit 328.91 nm, reduced 328.73 nm
  tau = 0.500 s: DRD 363.38 nm, RDR 360.51 nm
  tau = 0.100 s: DRD 337.74 nm, RDR 337.03 nm
  tau = 0.020 s: DRD 330.59 nm, RDR 330.44 nm
  tau = 0.002 s: DRD 328.97 nm, RDR 328.96 nm
spurious unmoved fraction, RDR, tau = 0.5 s: 0.2976
nonlinear model, observed order: resolved 1.998, unresolved 0.997
neglected effects at 973 K, hole density 1.0e+19 cm^-3:
  inputs: gap 1.10 eV, masses 0.067 and 0.50 m_e, permittivity 12.9
  change of f (as p^2) from Zn acceptors: 2.01 percent
  internal-field drift / diffusion: about 1.00 percent
  intrinsic density 1.6e+16 cm^-3, Debye length 2.44 nm
  first hole-degeneracy correction: 6.82 percent
  assumed Ga interstitials 1.0e+17 cm^-3, diffusivity 10000 nm^2/s
  Ga interstitial change: initial burst 8.0 percent
  Zn / Ga-interstitial transport capacity: 2.0 percent
  surface at 1000 nm: dose fraction beyond it 5.0e-17
  5 K error, assumed activation 2.0 eV: f D changes 13.0 percent
finished without a failed check
```
